# The Coulomb shell projector from the four-dimensional addition theorem: verification in Python

```python
# Shell projector of the nonrelativistic one-electron atom (Hartree atomic units).
# Under test, with k = Z/n, D = p^2 + k^2 and omega the angle on the three-sphere:
#   momentum: P_n(p,p') = 8 n k^5 sin(n omega) / (pi^2 D^2 D'^2 sin(omega))
#   position: P_n(r,r') = [u(xi) u'(eta) - u'(xi) u(eta)] / (4 pi s)
# s = |r-r'|, xi = (r+r'+s)/2, eta = (r+r'-s)/2, u(r) = r R_n0(r).
# Reference side: explicit sums over states built from the radial equation.
import itertools
from math import factorial, pi, sqrt
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import null_space
from scipy.special import (eval_chebyu, eval_laguerre, eval_legendre,
                           gamma, i0e, spherical_jn)

rng = np.random.default_rng(7)


def gauss(number, low, high):
    nodes, weights = np.polynomial.legendre.leggauss(number)
    return low + (high - low) * (nodes + 1) / 2, weights * (high - low) / 2


def radial(n, l, r, Z):
    """Normalized R_nl from the power series of the radial equation."""
    k = Z / n
    c = [1.0]
    for j in range(n - l - 1):
        c.append(c[-1] * 2 * (k * (j + l + 1) - Z) / ((j + 1) * (j + 2*l + 2)))
    norm = sum(ci * cj * factorial(i + j + 2*l + 2) / (2*k)**(i + j + 2*l + 3)
               for i, ci in enumerate(c) for j, cj in enumerate(c))
    return r**l * np.exp(-k*r) * sum(cj * r**j for j, cj in enumerate(c)) / sqrt(norm)


def radial_momentum(n, l, p, Z, coulomb=False):
    """Radial Fourier transform of R_nl, or of 2 Z R_nl / r."""
    r, w = gauss(400, 0, 50 * n / Z)
    factor = 2 * Z / r if coulomb else 1.0
    return sqrt(2/pi) * np.sum(w * r**2 * factor * radial(n, l, r, Z)
                               * spherical_jn(l, p*r))


def sphere_point(p, k):
    p2 = np.sum(p*p, axis=-1, keepdims=True)
    return np.concatenate([2*k*p, k*k - p2], axis=-1) / (p2 + k*k)


def momentum_projector(n, p, q, Z):
    """Derived formula; sin(n w)/sin(w) is the Chebyshev polynomial U_(n-1)."""
    k = Z / n
    cosw = np.sum(sphere_point(p, k) * sphere_point(q, k), axis=-1)
    Dp, Dq = np.sum(p*p, axis=-1) + k*k, np.sum(q*q, axis=-1) + k*k
    return 8*n*k**5 / (pi*Dp*Dq)**2 * eval_chebyu(n - 1, cosw)


def momentum_parts(n, p, q, Z):
    a, b = np.linalg.norm(p), np.linalg.norm(q)
    return np.array([(2*l + 1) / (4*pi) * radial_momentum(n, l, a, Z)
                     * radial_momentum(n, l, b, Z)
                     * eval_legendre(l, p @ q / (a*b)) for l in range(n)])


def position_parts(n, r, rp, cosine, Z):
    return np.array([(2*l + 1) / (4*pi) * radial(n, l, r, Z) * radial(n, l, rp, Z)
                     * eval_legendre(l, cosine) for l in range(n)])


def laguerre_sum_form(n, r, rp, s, Z):
    k = Z / n
    x, y = k*(r + rp + s), k*(r + rp - s)
    total = sum(eval_laguerre(m, x) * eval_laguerre(m, y) for m in range(n))
    return k**3 / (pi*n) * np.exp(-k*(r + rp)) * total


def laguerre_pair_form(n, r, rp, s, Z):
    k = Z / n
    x, y = k*(r + rp + s), k*(r + rp - s)
    bracket = (eval_laguerre(n-1, x) * eval_laguerre(n, y)
               - eval_laguerre(n, x) * eval_laguerre(n-1, y))
    return k*k * np.exp(-k*(r + rp)) * bracket / (2*pi*s)


def u_and_slope(n, r, Z):
    """u = r R_n0 and its derivative (complex-step differentiation)."""
    h = 1e-30
    value = (r + 1j*h) * radial(n, 0, r + 1j*h, Z)
    return np.real(value), np.imag(value) / h


def s_wave_form(n, r, rp, s, Z):
    ux, dux = u_and_slope(n, (r + rp + s)/2, Z)
    uy, duy = u_and_slope(n, (r + rp - s)/2, Z)
    return (ux*duy - dux*uy) / (4*pi*s)


# Reference radial functions satisfy the radial Schroedinger equation.
for n in range(1, 5):
    for l in range(n):
        r0, h = 2.5, 1e-3
        um, u0, up = [x * radial(n, l, x, 1.0) for x in (r0 - h, r0, r0 + h)]
        residual = (-(up - 2*u0 + um) / (2*h*h)
                    + (l*(l + 1)/(2*r0**2) - 1/r0 + 1/(2*n*n)) * u0)
        assert abs(residual) < 1e-5  # second-order finite-difference error

# Four-dimensional addition theorem from an explicit basis of harmonic polynomials.
addition_error = 0.0
dimensions = []
for n in range(1, 6):
    d = n - 1
    powers = [e for e in itertools.product(range(d + 1), repeat=4) if sum(e) == d]
    if d >= 2:
        lower = [e for e in itertools.product(range(d - 1), repeat=4)
                 if sum(e) == d - 2]
        place = {e: i for i, e in enumerate(lower)}
        laplacian = np.zeros((len(lower), len(powers)))
        for col, e in enumerate(powers):
            for axis in range(4):
                if e[axis] >= 2:
                    f = list(e)
                    f[axis] -= 2
                    laplacian[place[tuple(f)], col] += e[axis] * (e[axis] - 1)
        basis = null_space(laplacian)
    else:
        basis = np.eye(len(powers))
    dimensions.append(basis.shape[1])
    assert basis.shape[1] == n*n
    moments = np.zeros((len(powers), len(powers)))
    for i, e in enumerate(powers):
        for j, f in enumerate(powers):
            g = np.array(e) + np.array(f)
            if np.all(g % 2 == 0):
                moments[i, j] = 2*np.prod(gamma((g + 1)/2)) / gamma((g.sum() + 4)/2)
    gram = basis.T @ moments @ basis
    for _ in range(4):
        v, w = rng.normal(size=(2, 4))
        v, w = v/np.linalg.norm(v), w/np.linalg.norm(w)
        fv = np.array([np.prod(v**np.array(e)) for e in powers]) @ basis
        fw = np.array([np.prod(w**np.array(e)) for e in powers]) @ basis
        angle = np.arccos(v @ w)
        formula = n*np.sin(n*angle) / (2*pi**2*np.sin(angle))
        addition_error = max(addition_error,
                             abs(fv @ np.linalg.solve(gram, fw) - formula))
    eigenvalue = quad(lambda c: 4*pi*np.sin(c)**2 / (4*np.sin(c/2)**2)
                      * np.sin(n*c) / (n*np.sin(c)), 0, pi)[0]
    assert abs(eigenvalue - 2*pi**2/n) < 1e-8
assert addition_error < 1e-10

# Momentum projector against transformed states; chord and Coulomb relations.
momentum_error = 0.0
for Z in (1.0, 2.0):
    for n in range(1, 5):
        k = Z/n
        p, q = rng.uniform(-0.45, 0.45, size=(2, 3))
        scale = sqrt(momentum_projector(n, p, p, Z) * momentum_projector(n, q, q, Z))
        difference = momentum_parts(n, p, q, Z).sum() - momentum_projector(n, p, q, Z)
        momentum_error = max(momentum_error, abs(difference)/scale)
        chord = np.sum((sphere_point(p, k) - sphere_point(q, k))**2)
        assert abs(chord - 4*k*k*np.sum((p-q)**2)
                   / ((p @ p + k*k)*(q @ q + k*k))) < 1e-12
        pn = np.linalg.norm(p)
        for l in range(n):
            left = (pn**2 + k*k) * radial_momentum(n, l, pn, Z)
            assert abs(left - radial_momentum(n, l, pn, Z, True)) < 1e-9
assert momentum_error < 1e-9

# Trace, idempotence and orthogonality of different shells in momentum space.
chi, wchi = gauss(80, 0, pi)
ct, wct = gauss(12, -1, 1)
az = 2*pi*np.arange(16)/16
X, C, A = np.meshgrid(chi, ct, az, indexing="ij")
Q = 0.5*np.tan(X/2)
S = np.sqrt(1 - C*C)
grid = np.stack([Q*S*np.cos(A), Q*S*np.sin(A), Q*C], axis=-1)
weight = (wchi[:, None, None] * wct[None, :, None] * (2*pi/16)
          * Q*Q * 0.25/np.cos(X/2)**2)
pa, pb = np.array([0.3, 0.1, -0.2]), np.array([-0.1, 0.25, 0.15])
traces = []
for n in range(1, 5):
    traces.append(np.sum(weight * momentum_projector(n, grid, grid, 1.0)))
    assert abs(traces[-1] - n*n) < 1e-8
    for m in range(1, 5):
        product = np.sum(weight * momentum_projector(n, pa, grid, 1.0)
                         * momentum_projector(m, grid, pb, 1.0))
        expected = momentum_projector(n, pa, pb, 1.0) if n == m else 0.0
        scale = sqrt(momentum_projector(n, pa, pa, 1.0)
                     * momentum_projector(m, pb, pb, 1.0))
        assert abs(product - expected) < 1e-8*scale

# Spinor identity and determinant of the complex Gaussian form.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
z, zp = rng.normal(size=(2, 2)) + 1j*rng.normal(size=(2, 2))
rv = np.real([z.conj() @ m @ z for m in pauli])
rw = np.real([zp.conj() @ m @ zp for m in pauli])
r1, r2, sep = np.linalg.norm(rv), np.linalg.norm(rw), np.linalg.norm(rv - rw)
assert abs(r1 - np.vdot(z, z).real) < 1e-12*max(1, r1)
assert abs(abs(np.vdot(z, zp))**2 - ((r1 + r2)**2 - sep**2)/4) < 1e-10*max(1, r1*r2)
t, k = 0.1, 1.0
a, b = k*(1 + t)/(1 - t), 2*k*sqrt(t)/(1 - t)
p, q = np.array([0.7, 0.0, 0.2]), np.array([0.3, 0.6, -0.1])
one = np.eye(2)
form = np.block([[a*one + 1j*np.tensordot(p, pauli, 1), -b*one],
                 [-b*one, a*one - 1j*np.tensordot(q, pauli, 1)]])
delta = ((a*a - b*b)**2 + a*a*(p @ p + q @ q) + (p @ p)*(q @ q) - 2*b*b*(p @ q))
assert abs(np.linalg.det(form) - delta) < 1e-11
cosw = sphere_point(p, k) @ sphere_point(q, k)
assert abs(delta - (p @ p + k*k)*(q @ q + k*k)*(1 - 2*t*cosw + t*t)/(1-t)**2) < 1e-11
assert abs(sum(t**(n-1)*np.sin(n*np.arccos(cosw))/np.sin(np.arccos(cosw))
               for n in range(1, 40)) - 1/(1 - 2*t*cosw + t*t)) < 1e-12

# Double Fourier transform of the Bessel kernel by partial-wave quadrature.
r, wr = gauss(120, 0, 40)
c, wc = gauss(48, -1, 1)
R1, R2 = r[:, None], r[None, :]
waves = np.zeros((21, r.size, r.size))
for cosine, wcos in zip(c, wc):
    argument = 2*b*np.sqrt(R1*R2*(1 + cosine)/2)
    kernel = np.exp(argument - a*(R1 + R2)) * i0e(argument)
    for l in range(21):
        waves[l] += 2*pi*wcos*eval_legendre(l, cosine)*kernel
pn, qn = np.linalg.norm(p), np.linalg.norm(q)
transform = sum(4*pi*(2*l + 1)*eval_legendre(l, p @ q/(pn*qn))
                * ((wr*r*spherical_jn(l, pn*r)) @ waves[l]
                   @ (wr*r*spherical_jn(l, qn*r))) for l in range(21))
gaussian_value = 16*pi**2/delta
assert abs(transform/gaussian_value - 1) < 1e-7

# Hardy-Hille sum at index zero.
for x, y, tt in ((1.3, 0.4, 0.3), (4.0, 2.5, 0.5), (7.0, 0.2, -0.4)):
    series = sum(tt**m*eval_laguerre(m, x)*eval_laguerre(m, y) for m in range(120))
    bessel = sum((x*y*tt/(1-tt)**2)**j/factorial(j)**2 for j in range(60))
    assert abs(series - np.exp(-(x+y)*tt/(1-tt))*bessel/(1-tt)) < 1e-10

# Three position-space forms against the sum over states, and the density limit.
position_error = 0.0
for Z in (1.0, 2.0):
    for n in range(1, 7):
        for _ in range(5):
            ra, rb = rng.uniform(0.3, 8, size=2)/Z
            cosine = rng.uniform(-0.95, 0.9)
            s = sqrt(ra*ra + rb*rb - 2*ra*rb*cosine)
            reference = position_parts(n, ra, rb, cosine, Z).sum()
            for form_function in (laguerre_sum_form, laguerre_pair_form, s_wave_form):
                error = abs(form_function(n, ra, rb, s, Z) - reference)/(Z/n)**3
                position_error = max(position_error, error)
        rr, ww = gauss(300, 0, 50*n/Z)
        u, du = u_and_slope(n, rr, Z)
        density = (du**2 + (2*Z/rr - (Z/n)**2)*u**2)/(4*pi)
        assert np.max(np.abs(density - position_parts(n, rr, rr, 1.0, Z).sum(0))) < 1e-10
        assert abs(np.sum(ww*4*pi*rr**2*density) - n*n) < 1e-8
assert position_error < 1e-9

# Worked example.
Z, n = 1.0, 3
k = Z/n
p, q = np.array([0.4, 0.0, 0.0]), np.array([0.1, 0.2, 0.0])
omega = np.arccos(sphere_point(p, k) @ sphere_point(q, k))
direct = momentum_parts(n, p, q, Z)
closed = momentum_projector(n, p, q, Z)
assert abs(direct.sum() - closed) < 1e-8*abs(closed)
print(f"nuclear charge Z = {Z:.0f} e, shell n = {n}")
print(f"k = Z/n = {k:.6f} bohr^-1")
print(f"shell energy = {-k*k/2:.6f} hartree")
print("harmonic dimensions, n=1..5 =", dimensions)
print("momentum traces, n=1..4 =", " ".join(f"{v:.8f}" for v in traces))
print("p  =", p, "bohr^-1")
print("p' =", q, "bohr^-1")
print(f"D  = {p @ p + k*k:.6f} bohr^-2")
print(f"D' = {q @ q + k*k:.6f} bohr^-2")
print(f"|p-p'|^2 = {np.sum((p-q)**2):.6f} bohr^-2")
print(f"cos(omega) = {np.cos(omega):.6f}")
print(f"omega = {omega:.6f} rad")
print(f"sin(n omega)/sin(omega) = {np.sin(n*omega)/np.sin(omega):.6f}")
print(f"P_n(p,p'), closed form = {closed:.6f} bohr^3")
print(f"P_n(p,p'), sum of states = {direct.sum():.6f} bohr^3")
for l, value in enumerate(direct):
    print(f"  momentum part l={l}: {value:.6f} bohr^3")

total_length, s = 7.0, 5.0
xi, eta = (total_length + s)/2, (total_length - s)/2
x, y = 2*k*xi, 2*k*eta
print(f"r+r' = {total_length:.1f} bohr, separation s = {s:.1f} bohr")
print(f"xi = {xi:.1f} bohr, eta = {eta:.1f} bohr")
print(f"x = {x:.6f}, y = {y:.6f}")
for m in range(n + 1):
    print(f"L_{m}(x) = {eval_laguerre(m, x):.6f}, L_{m}(y) = {eval_laguerre(m, y):.6f}")
lag_sum = sum(eval_laguerre(m, x)*eval_laguerre(m, y) for m in range(n))
print(f"Laguerre sum = {lag_sum:.6f}")
print(f"exp(-k(r+r')) = {np.exp(-k*total_length):.6f}")
for name, point in (("xi", xi), ("eta", eta)):
    value, slope = u_and_slope(n, point, Z)
    print(f"u({name}) = {value:.6f} bohr^-1/2, u'({name}) = {slope:.6f} bohr^-3/2")
closed = s_wave_form(n, 4.0, 3.0, s, Z)
parts_list = []
for ra, rb in ((4.0, 3.0), (5.0, 2.0), (6.0, 1.0)):
    cosine = (ra*ra + rb*rb - s*s)/(2*ra*rb)
    parts = position_parts(n, ra, rb, cosine, Z)
    parts_list.append(parts)
    assert abs(parts.sum() - closed) < 1e-12
    print(f"pair r={ra:.0f}, r'={rb:.0f} bohr: cos(angle) = {cosine:.3f}")
    print("  l=0,1,2 parts =", " ".join(f"{1e5*v:.5f}" for v in parts),
          "1e-5 bohr^-3")
    print(f"  sum of states = {1e5*parts.sum():.5f} 1e-5 bohr^-3")
for first, second in itertools.combinations(parts_list, 2):
    assert np.max(np.abs(first - second)) > 1e-5
bohr_nm = constants.physical_constants["Bohr radius"][0]*1e9
print(f"P_n(r,r'), closed form = {1e5*closed:.5f} 1e-5 bohr^-3")
print(f"P_n(r,r'), closed form = {closed/bohr_nm**3:.6f} nm^-3")
print(f"Fourier integral, t=0.1, k=1 bohr^-1: {transform:.8f} bohr^4")
print(f"Gaussian formula, same case: {gaussian_value:.8f} bohr^4")
print(f"largest addition-theorem error = {addition_error:.1e}")
print(f"largest scaled momentum error = {momentum_error:.1e}")
print(f"largest scaled position error = {position_error:.1e}")
print("all tests passed")
```

Running it gives:

```
nuclear charge Z = 1 e, shell n = 3
k = Z/n = 0.333333 bohr^-1
shell energy = -0.055556 hartree
harmonic dimensions, n=1..5 = [1, 4, 9, 16, 25]
momentum traces, n=1..4 = 1.00000000 4.00000000 9.00000000 16.00000000
p  = [0.4 0.  0. ] bohr^-1
p' = [0.1 0.2 0. ] bohr^-1
D  = 0.271111 bohr^-2
D' = 0.161111 bohr^-2
|p-p'|^2 = 0.130000 bohr^-2
cos(omega) = 0.338609
omega = 1.225358 rad
sin(n omega)/sin(omega) = -0.541375
P_n(p,p'), closed form = -2.839603 bohr^3
P_n(p,p'), sum of states = -2.839603 bohr^3
  momentum part l=0: 0.645645 bohr^3
  momentum part l=1: -1.168185 bohr^3
  momentum part l=2: -2.317062 bohr^3
r+r' = 7.0 bohr, separation s = 5.0 bohr
xi = 6.0 bohr, eta = 1.0 bohr
x = 4.000000, y = 0.666667
L_0(x) = 1.000000, L_0(y) = 1.000000
L_1(x) = -3.000000, L_1(y) = 0.333333
L_2(x) = 1.000000, L_2(y) = -0.111111
L_3(x) = 2.333333, L_3(y) = -0.382716
Laguerre sum = -0.111111
exp(-k(r+r')) = 0.096972
u(xi) = -0.104181 bohr^-1/2, u'(xi) = 0.086818 bohr^-3/2
u(eta) = 0.112360 bohr^-1/2, u'(eta) = -0.068097 bohr^-3/2
pair r=4, r'=3 bohr: cos(angle) = 0.000
  l=0,1,2 parts = 18.34809 0.00000 -22.58227 1e-5 bohr^-3
  sum of states = -4.23418 1e-5 bohr^-3
pair r=5, r'=2 bohr: cos(angle) = 0.200
  l=0,1,2 parts = 2.03868 7.52742 -13.80027 1e-5 bohr^-3
  sum of states = -4.23418 1e-5 bohr^-3
pair r=6, r'=1 bohr: cos(angle) = 1.000
  l=0,1,2 parts = -15.52531 0.00000 11.29113 1e-5 bohr^-3
  sum of states = -4.23418 1e-5 bohr^-3
P_n(r,r'), closed form = -4.23418 1e-5 bohr^-3
P_n(r,r'), closed form = -0.285736 nm^-3
Fourier integral, t=0.1, k=1 bohr^-1: 62.29251167 bohr^4
Gaussian formula, same case: 62.29251167 bohr^4
largest addition-theorem error = 4.0e-16
largest scaled momentum error = 3.5e-14
largest scaled position error = 2.4e-14
all tests passed
```
